# Rejection-Free Monte Carlo for Independent Oxygen Vacancies in a Uniform Field: a program that tests the result

```python
"""
Rejection-free kinetic Monte Carlo for independent oxygen vacancies.

Result under test: on a cubic lattice (spacing a) in a field F along x,
    drift velocity         v  = 2 a k0 sinh(s)
    diffusion coefficients Dx = a^2 k0 cosh(s),  Dy = Dz = a^2 k0
with k0 = nu exp(-Ea/kT), s = q a F/(2 kT), vacancy charge q = 2e,
barrier Ea, attempt frequency nu. D is half the growth rate of the variance.
Internal units: nm, s, eV, V; charge in units of e.
"""
from bisect import bisect_right
from itertools import accumulate
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.stats import chi2

KB = const.k / const.e                      # eV/K
spacing = 0.3                               # nm
barrier = 1.0                               # eV
attempt = 1.0e13                            # 1/s
temperature = 600.0                         # K
charge = 2                                  # units of e
field = 0.2                                 # V/nm, equal to 2 MV/cm
t_end = 50e-6                               # s
n_vac = 100_000
film_sites = 20
start_site = 5                              # counted from the anode side
SIGMAS = 4.5                                # limit for statistical tests
rng = np.random.default_rng(20240611)
kT = KB * temperature


def hop_rates(F, T=temperature, q=charge):
    """Rates in the order +x, -x, +y, -y, +z, -z."""
    work = q * F * spacing / 2
    shifts = np.array([-work, work, 0, 0, 0, 0])
    return attempt * np.exp(-(barrier + shifts) / (KB * T))


def run_kmc(number, rates, snapshot_times):
    """Return lattice displacements at the snapshot times and event count."""
    cumulative = list(accumulate(rates.tolist()))
    rate_one = cumulative[-1]
    inner_edges = cumulative[:-1]
    position = [[0] * number for _ in range(3)]
    snapshots, clock, events, block = [], 0.0, 0, 100_000
    while True:
        waits = rng.exponential(1 / (number * rate_one), block).tolist()
        movers = rng.integers(number, size=block).tolist()
        picks = (rate_one * rng.random(block)).tolist()
        for wait, mover, pick in zip(waits, movers, picks):
            clock += wait
            while clock > snapshot_times[len(snapshots)]:
                snapshots.append(np.array(position))   # state before event
                if len(snapshots) == len(snapshot_times):
                    return snapshots, events
            hop = bisect_right(inner_edges, pick)
            position[hop >> 1][mover] += 1 - 2 * (hop & 1)
            events += 1


def chain_generator(size, forward, backward):
    """Master-equation matrix; probability leaving either end is lost."""
    return (np.diag(np.full(size, -(forward + backward)))
            + np.diag(np.full(size - 1, forward), -1)
            + np.diag(np.full(size - 1, backward), 1))


def master_equation(F, time):
    """Distribution along x and its cumulants of order 1, 2 and 4."""
    sites = np.arange(-40, 61)
    rates = hop_rates(F)
    matrix = chain_generator(len(sites), rates[0], rates[1])
    prob = expm(matrix * time)[:, 40]
    mean = prob @ sites
    var = prob @ (sites - mean) ** 2
    fourth = prob @ (sites - mean) ** 4 - 3 * var ** 2
    return sites, prob, mean, var, fourth


def within(estimate, expected, sigma):
    assert abs(estimate - expected) < SIGMAS * sigma, (estimate, expected)


# Formulas to be tested
rates = hop_rates(field)
k_plus, k_minus, k_zero = rates[:3]
K = rates.sum()
s = charge * field * spacing / (2 * kT)
v_exact = 2 * spacing * k_zero * np.sinh(s)
Dx_exact = spacing ** 2 * k_zero * np.cosh(s)
Dt_exact = spacing ** 2 * k_zero

# Cumulants and Einstein ratio from the numerically solved master equation
sites, prob, mean, var, fourth = master_equation(field, t_end)
assert abs(prob.sum() - 1) < 1e-10
assert np.isclose(spacing * mean / t_end, v_exact, rtol=1e-8)
assert np.isclose(spacing ** 2 * var / (2 * t_end), Dx_exact, rtol=1e-8)
assert np.isclose(fourth, (k_plus + k_minus) * t_end, rtol=1e-6)
einstein = []
for F in (field, field / 100):
    _, _, m1, m2, _ = master_equation(F, t_end)
    ratio = charge * F * spacing * m2 / (2 * m1 * kT)
    arg = charge * F * spacing / (2 * kT)
    assert np.isclose(ratio, arg / np.tanh(arg), rtol=1e-7)
    einstein.append(ratio)
_, _, mean_low, _, _ = master_equation(field / 1000, t_end)
nonlinearity = mean / (1000 * mean_low)
assert np.isclose(nonlinearity, np.sinh(s) / s, rtol=1e-5)

# Six explicit competing clocks: winner, waiting time, their independence
trials = 200_000
clocks = rng.exponential(1 / rates, size=(trials, 6))
first, winner = clocks.min(axis=1), clocks.argmin(axis=1)
p_forward = k_plus / K
within(first.mean() * K, 1, 1 / np.sqrt(trials))
within(np.mean(winner == 0), p_forward,
       np.sqrt(p_forward * (1 - p_forward) / trials))
for direction in (0, 1):
    chosen = first[winner == direction]
    within(chosen.mean() * K, 1, 1 / np.sqrt(len(chosen)))

# Kinetic Monte Carlo against the formulas
times = [t_end / 2, t_end]
snapshots, events = run_kmc(n_vac, rates, times)
expected_events = n_vac * K * t_end
within(events, expected_events, np.sqrt(expected_events))


def relative_error_D(number, axis_rate, time):
    return np.sqrt(2 / (number - 1) + 1 / (number * axis_rate * time))


results = []
for time, snap in zip(times, snapshots):
    v_mc = spacing * snap[0].mean() / time
    D_mc = spacing ** 2 * snap.var(axis=1, ddof=1) / (2 * time)
    v_err = np.sqrt(2 * Dx_exact / (n_vac * time))
    Dx_err = Dx_exact * relative_error_D(n_vac, k_plus + k_minus, time)
    Dt_err = Dt_exact * relative_error_D(n_vac, 2 * k_zero, time)
    within(v_mc, v_exact, v_err)
    within(D_mc[0], Dx_exact, Dx_err)
    within(D_mc[1], Dt_exact, Dt_err)
    within(D_mc[2], Dt_exact, Dt_err)
    results.append((time, v_mc, v_err, D_mc, Dx_err, Dt_err))

# Full histogram against the master equation, rare sites pooled
x_final = snapshots[-1][0]
observed = np.array([np.sum(x_final == n) for n in sites])
expected = n_vac * prob
common = expected >= 10
obs_bins = np.append(observed[common], n_vac - observed[common].sum())
exp_bins = np.append(expected[common], n_vac - expected[common].sum())
chi_square = np.sum((obs_bins - exp_bins) ** 2 / exp_bins)
freedom = len(obs_bins) - 1
p_value = chi2.sf(chi_square, freedom)
assert p_value > 1e-4

# Scatter between batches against the predicted error of Dx
batch_size = 500
batches = x_final.reshape(-1, batch_size)
batch_D = spacing ** 2 * batches.var(axis=1, ddof=1) / (2 * t_end)
scatter_seen = batch_D.std(ddof=1) / Dx_exact
scatter_predicted = relative_error_D(batch_size, k_plus + k_minus, t_end)
# 200 batches fix a standard deviation to about 5 percent
assert abs(scatter_seen / scatter_predicted - 1) < 0.25

# Mistaken stopping rule: the same number of hops for every vacancy
fixed_hops = 15
counts = rng.multinomial(fixed_hops, rates / K, size=200_000)
x_fixed = counts[:, 0] - counts[:, 1]
D_fixed = spacing ** 2 * x_fixed.var(ddof=1) * K / (2 * fixed_hops)
D_fixed_formula = Dx_exact - v_exact ** 2 / (2 * K)
# sampling error of this variance is about 0.3 percent
assert abs(D_fixed / D_fixed_formula - 1) < 0.015
assert D_fixed < 0.9 * Dx_exact

# Neglected: second-order barrier shift, taken from a tilted cosine barrier


def tilted(x):
    return (barrier / 2 * (1 - np.cos(2 * np.pi * x / spacing))
            - charge * field * x)


options = {"xatol": 1e-10}
well = minimize_scalar(tilted, bounds=(-spacing / 4, spacing / 4),
                       method="bounded", options=options).fun
top = -minimize_scalar(lambda x: -tilted(x), method="bounded",
                       bounds=(spacing / 4, 3 * spacing / 4),
                       options=options).fun
linear_barrier = barrier - charge * field * spacing / 2
barrier_shift = top - well - linear_barrier
tilt = charge * field * spacing / (np.pi * barrier)
assert np.isclose(barrier_shift, barrier * tilt ** 2 / 2, rtol=0.01)
shift_factor = np.exp(-barrier_shift / kT)

# Neglected: quantum motion of an oxygen ion in the cosine barrier
mass = 15.999 * const.atomic_mass
omega = np.pi * np.sqrt(2 * barrier * const.e / mass) / (spacing * 1e-9)
u = const.hbar * omega / (const.k * temperature)
quantum_factor = np.sinh(u / 2) / np.sin(u / 2)
crossover = const.hbar * omega / (2 * np.pi * const.k)

# Neglected: temperature error, other charge state, electrodes, neighbours


def drift(**changes):
    r = hop_rates(field, **changes)
    return spacing * (r[0] - r[1])


hot_factor = drift(T=temperature + 10) / drift()
single_charge_factor = drift(q=1) / drift()
film = chain_generator(film_sites, k_plus, k_minus)
lost = 1 - expm(film * t_end)[:, start_site - 1].sum()
permittivity = 25.0
breakdown = 0.5                             # V/nm, rough
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # V nm
neighbours = []
for density in (1e19, 1e21):                # 1/cm^3
    per_nm3 = density * 1e-21
    distance = per_nm3 ** (-1 / 3)
    neighbour_field = charge * coulomb / (permittivity * distance ** 2)
    neighbours.append((density, distance, neighbour_field,
                       per_nm3 * spacing ** 3))

thickness = film_sites * spacing
print(f"spacing {spacing} nm; barrier {barrier} eV; charge {charge} e")
print(f"attempt frequency {attempt:.1e} Hz; temperature {temperature} K")
print(f"field {10 * field:.2f} MV/cm; film {thickness:.1f} nm; "
      f"voltage {field * thickness:.2f} V")
print(f"kT {kT:.5f} eV; half-hop work {s * kT:.4f} eV; s {s:.4f}")
print(f"hop probability per attempt at zero field {k_zero / attempt:.3e}")
print(f"k0 {k_zero:.4e} 1/s; k+ {k_plus:.4e} 1/s; k- {k_minus:.4e} 1/s")
print(f"total rate per vacancy K {K:.4e} 1/s")
print(f"probabilities: +x {k_plus / K:.4f}; -x {k_minus / K:.4f}; "
      f"each transverse {k_zero / K:.4f}")
print(f"vacancies {n_vac}; mean time step {1 / (n_vac * K):.3e} s")
print(f"events {events}; expected {expected_events:.0f} "
      f"+- {np.sqrt(expected_events):.0f}")
print(f"exact v {v_exact:.5e} nm/s = {v_exact * 1e-7:.4e} cm/s")
print(f"exact Dx {Dx_exact:.5e} nm^2/s = {Dx_exact * 1e-14:.4e} cm^2/s")
print(f"exact Dy = Dz {Dt_exact:.5e} nm^2/s")
print(f"exact mobility v/F {v_exact * 1e-14 / field:.4e} cm^2/Vs")
for time, v_mc, v_err, D_mc, Dx_err, Dt_err in results:
    print(f"KMC at {time * 1e6:.0f} us: v {v_mc:.5e} +- {v_err:.1e} nm/s")
    print(f"  Dx {D_mc[0]:.5e} +- {Dx_err:.1e} nm^2/s")
    print(f"  Dy {D_mc[1]:.5e}, Dz {D_mc[2]:.5e} +- {Dt_err:.1e} nm^2/s")
    print(f"  deviations in standard errors: v {(v_mc - v_exact) / v_err:.2f}"
          f", Dx {(D_mc[0] - Dx_exact) / Dx_err:.2f}")
print(f"histogram: chi-square {chi_square:.1f}, degrees of freedom "
      f"{freedom}, p {p_value:.3f}")
print(f"relative scatter of Dx in batches of {batch_size}: "
      f"seen {scatter_seen:.4f}, predicted {scatter_predicted:.4f}")
print(f"v over linear-response value {nonlinearity:.4f}")
print(f"Einstein ratio {einstein[0]:.4f}; at F/100 {einstein[1]:.6f}")
print(f"fixed {fixed_hops} hops: apparent Dx {D_fixed:.4e} nm^2/s, "
      f"formula {D_fixed_formula:.4e} nm^2/s")
print(f"  formula over true Dx {D_fixed_formula / Dx_exact:.4f}")
print(f"mean drift in run {v_exact * t_end:.3f} nm; "
      f"spread {np.sqrt(2 * Dx_exact * t_end):.3f} nm")
print(f"film thickness over v {thickness / v_exact * 1e6:.1f} us")
print("Neglected effects:")
print(f"v factor for 10 K hotter {hot_factor:.4f}")
print(f"v factor for charge 1 e {single_charge_factor:.4f}")
print(f"second-order barrier shift {barrier_shift * 1000:.3f} meV; "
      f"rate factor {shift_factor:.4f}")
print(f"oxygen-ion quantum rate factor {quantum_factor:.4f}; "
      f"tunnelling crossover {crossover:.1f} K")
print(f"start at site {start_site} of {film_sites}: "
      f"fraction reaching an electrode {lost:.2e}")
print(f"relative permittivity (rough) {permittivity:.0f}")
for density, distance, neighbour_field, occupied in neighbours:
    print(f"density {density:.0e} 1/cm^3: mean spacing {distance:.2f} nm")
    print(f"  single-neighbour field {10 * neighbour_field:.3f} MV/cm, "
          f"{neighbour_field / field:.3f} of applied; "
          f"site fraction {occupied:.2e}")
print(f"rough breakdown field {10 * breakdown:.0f} MV/cm; "
      f"applied fraction {field / breakdown:.2f}")
print("finished without a failed check")
```

Output:

```
spacing 0.3 nm; barrier 1.0 eV; charge 2 e
attempt frequency 1.0e+13 Hz; temperature 600.0 K
field 2.00 MV/cm; film 6.0 nm; voltage 1.20 V
kT 0.05170 eV; half-hop work 0.0600 eV; s 1.1605
hop probability per attempt at zero field 3.984e-09
k0 3.9845e+04 1/s; k+ 1.2716e+05 1/s; k- 1.2485e+04 1/s
total rate per vacancy K 2.9902e+05 1/s
probabilities: +x 0.4252; -x 0.0418; each transverse 0.1332
vacancies 100000; mean time step 3.344e-11 s
events 1493364; expected 1495113 +- 1223
exact v 3.44022e+04 nm/s = 3.4402e-03 cm/s
exact Dx 6.28399e+03 nm^2/s = 6.2840e-11 cm^2/s
exact Dy = Dz 3.58602e+03 nm^2/s
exact mobility v/F 1.7201e-09 cm^2/Vs
KMC at 25 us: v 3.42665e+04 +- 7.1e+01 nm/s
  Dx 6.27467e+03 +- 3.0e+01 nm^2/s
  Dy 3.57885e+03, Dz 3.56540e+03 +- 1.8e+01 nm^2/s
  deviations in standard errors: v -1.91, Dx -0.31
KMC at 50 us: v 3.43009e+04 +- 5.0e+01 nm/s
  Dx 6.27702e+03 +- 2.9e+01 nm^2/s
  Dy 3.55492e+03, Dz 3.55771e+03 +- 1.7e+01 nm^2/s
  deviations in standard errors: v -2.02, Dx -0.24
histogram: chi-square 20.0, degrees of freedom 20, p 0.460
relative scatter of Dx in batches of 500: seen 0.0654, predicted 0.0655
v over linear-response value 1.2400
Einstein ratio 1.4131; at F/100 1.000045
fixed 15 hops: apparent Dx 4.3182e+03 nm^2/s, formula 4.3050e+03 nm^2/s
  formula over true Dx 0.6851
mean drift in run 1.720 nm; spread 0.793 nm
film thickness over v 174.4 us
Neglected effects:
v factor for 10 K hotter 1.3415
v factor for charge 1 e 0.4262
second-order barrier shift 0.730 meV; rate factor 0.9860
oxygen-ion quantum rate factor 1.0180; tunnelling crossover 44.2 K
start at site 5 of 20: fraction reaching an electrode 6.43e-04
relative permittivity (rough) 25
density 1e+19 1/cm^3: mean spacing 4.64 nm
  single-neighbour field 0.053 MV/cm, 0.027 of applied; site fraction 2.70e-04
density 1e+21 1/cm^3: mean spacing 1.00 nm
  single-neighbour field 1.152 MV/cm, 0.576 of applied; site fraction 2.70e-02
rough breakdown field 5 MV/cm; applied fraction 0.40
finished without a failed check
```
